# How on-site repulsion suppresses surface-dimer buckling: a program that tests the result

```python
# Buckling of a two-orbital, two-electron dimer with on-site repulsion.
# H = -t*hopping + U*double occupancy - lam*x*(n1-n2) + K*x^2/2
# t: hopping, U: repulsion, lam: bias per buckling height x, K: bare stiffness.
# With R = sqrt(U^2+16t^2), e0 = (R-U)/2, e1 = (R+U)/2, results under test:
#   flat shape loses local stability at Ks = 8 lam^2 (R-U)/(R(R+U));
#   true threshold is Ks only if U*e1 <= e0^2, i.e. U <= 2 t phi^(-3/2);
#   otherwise buckling is a jump at Kb = 8 lam^2/(sqrt(U)+sqrt(e1))^2.
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar

# ---- many-electron operators from fermion algebra, two-electron sector ----
lower = np.array([[0., 1.], [0., 0.]])
parity = np.diag([1., -1.])


def annihilator(mode):
    out = np.eye(1)
    for j in range(4):
        factor = parity if j < mode else (lower if j == mode else np.eye(2))
        out = np.kron(out, factor)
    return out


c = [annihilator(j) for j in range(4)]       # 1up, 1down, 2up, 2down
num = [a.T @ a for a in c]
sector = np.where(np.isclose(np.diag(sum(num)), 2))[0]


def project(op):
    return op[np.ix_(sector, sector)]


hop = c[0].T @ c[2] + c[1].T @ c[3]
HOP = project(hop + hop.T)
DOUBLE = project(num[0] @ num[1] + num[2] @ num[3])
DIFF = project(num[0] + num[1] - num[2] - num[3])
INTER = project((num[0] + num[1]) @ (num[2] + num[3]))


def solve(t, U, bias):
    """Ground energy and charge difference <n1-n2> (arrays allowed)."""
    t, bias = np.broadcast_arrays(np.asarray(t, float),
                                  np.asarray(bias, float))
    H = (-t[..., None, None] * HOP + U * DOUBLE
         - bias[..., None, None] * DIFF)
    E, C = np.linalg.eigh(H)
    g = C[..., :, 0]
    return E[..., 0], np.einsum('...i,ij,...j->...', g, DIFF, g)


def perturbation(t, U):
    """Second- and fourth-order energies in the bias, by explicit sums."""
    E, C = np.linalg.eigh(-t * HOP + U * DOUBLE)
    V = -C.T @ DIFF @ C
    S = np.diag(np.r_[0., 1 / (E[0] - E[1:])])
    second = (V @ S @ V)[0, 0]
    fourth = (V @ S @ V @ S @ V @ S @ V)[0, 0]
    return second, fourth - second * (V @ S @ S @ V)[0, 0]


# ---- derived formulas, in units of lam^2 ----
def levels(t, U):
    R = np.sqrt(U * U + 16 * t * t)
    return R, (R - U) / 2, (R + U) / 2


def soft_formula(t, U):
    R = levels(t, U)[0]
    return 8 * (R - U) / (R * (R + U))


def threshold_formula(t, U):
    R, e0, e1 = levels(t, U)
    if U * e1 <= e0 ** 2:
        return soft_formula(t, U)
    return 8 / (np.sqrt(U) + np.sqrt(e1)) ** 2


def direct_scan(t, U):
    """Bias grid, flat-versus-buckled threshold, and q/bias."""
    b = np.linspace(0.01 * t, 2 * U + 4 * t, 4000)
    E, q = solve(t, U, b)
    Eflat = solve(t, U, 0.)[0]
    return b, 2 * (Eflat - E) / b ** 2, q / b


# ---- tests in units t = 1 ----
phi = (1 + np.sqrt(5)) / 2
U_tri = brentq(lambda U: perturbation(1., U)[1], 0.3, 3.)
assert abs(U_tri - 2 * phi ** -1.5) < 1e-8

table = []
for U in (0., 0.5, 1.5, 2.5, 5., 10.):
    h = 1e-3
    E, q = solve(1., U, np.array([-h, 0., h]))
    curvature = -(E[0] - 2 * E[1] + E[2]) / h ** 2
    response = (q[2] - q[0]) / (2 * h)
    assert np.isclose(curvature, soft_formula(1., U), rtol=1e-4)
    assert np.isclose(response, soft_formula(1., U), rtol=1e-4)
    b, ratio, q_over_b = direct_scan(1., U)
    # grid spacing and smallest bias limit the agreement
    assert np.isclose(ratio.max(), threshold_formula(1., U), rtol=1e-3)
    # q/bias first rises with bias only beyond the boundary
    assert (np.argmax(q_over_b) > 0) == (U > U_tri)
    e = -solve(1., U, b)[0]
    assert np.allclose(4 * b ** 2, (U + e) ** 2 - 4 - 4 * U / e, rtol=1e-7)
    if U > U_tri:
        es = (4 * U) ** (1 / 3)
        assert np.isclose(q_over_b.max(), 4 / (U + 1.5 * es), rtol=1e-3)
    table.append((U, curvature, ratio.max()))
assert all(np.diff([row[1] for row in table]) < 0)
assert all(np.diff([row[2] for row in table]) < 0)

big = 200.
soft_limit = -2 * perturbation(1., big)[0] * big ** 3 / 32
jump_limit = direct_scan(1., big)[1].max() * big / 2
assert abs(soft_limit - 1) < 2e-3 and abs(jump_limit - 1) < 2e-3

# intersite repulsion V acts as U -> U-V plus a constant V
Vt = 0.7
H = -HOP + 2.5 * DOUBLE + Vt * INTER - 0.6 * DIFF
assert np.isclose(np.linalg.eigvalsh(H)[0],
                  solve(1., 2.5 - Vt, 0.6)[0] + Vt, atol=1e-12)

# ---- worked example: illustrative values, eV and nm; U stands for U-V ----
t, U, lam, K = 0.4, 1.0, 15.0, 340.0
R, e0, e1 = levels(t, U)
Ks = lam ** 2 * soft_formula(t, U)
Kb = lam ** 2 * threshold_formula(t, U)
es = (4 * t * t * U) ** (1 / 3)
Ku = 4 * lam ** 2 / (U + 1.5 * es)
K_free = lam ** 2 * soft_formula(t, 0.)
assert Ks < K < Kb < Ku

# ionic weight and excitation energy read from the diagonalization
Ev, Cv = np.linalg.eigh(-t * HOP + U * DOUBLE)
weight = Cv[:, 0] @ DOUBLE @ Cv[:, 0]
coupled = np.abs(Cv.T @ DIFF @ Cv[:, 0])
gap = Ev[np.argmax(coupled ** 2)] - Ev[0]
assert np.isclose(weight, (R - U) / (2 * R)) and np.isclose(gap, e1)
assert np.isclose(8 * lam ** 2 * weight / gap, Ks)

E_flat = solve(t, U, 0.)[0]


def landscape(x, stiffness=K):
    return solve(t, U, lam * x)[0] - E_flat + stiffness * x ** 2 / 2


well = minimize_scalar(landscape, bounds=(0.045, 0.12), method='bounded',
                       options={'xatol': 1e-9})
top = minimize_scalar(lambda x: -landscape(x), bounds=(0., 0.045),
                      method='bounded', options={'xatol': 1e-9})
x_well, W_well, x_top, W_top = well.x, well.fun, top.x, -top.fun
roots = np.roots([1., U - 4 * lam ** 2 / K, 0., 2 * t * t * U])
roots = np.sort(roots[np.abs(roots.imag) < 1e-9].real)
roots = roots[roots > e0]
x_roots = np.sqrt((U + roots) ** 2 - 4 * t * t
                  - 4 * t * t * U / roots) / (2 * lam)
assert len(x_roots) == 2
assert np.allclose(x_roots, [x_top, x_well], atol=1e-5)
q_well = float(solve(t, U, lam * x_well)[1])
assert W_well < 0 < W_top

grid = np.linspace(-0.16, 0.16, 6401)
W = landscape(grid)
for factor, buckled in ((0.98, True), (1.02, False)):
    x_min = abs(grid[np.argmin(landscape(grid, factor * Kb))])
    assert (x_min > 0.03) == buckled

# energy gain equals charge difference n1-n2 integrated over the bias
b = np.linspace(0., lam * x_well, 2001)
qb = solve(t, U, b)[1]
integral = np.sum((qb[1:] + qb[:-1]) / 2 * np.diff(b))
gain_el = float(E_flat - solve(t, U, lam * x_well)[0])
assert np.isclose(integral, gain_el, rtol=1e-5)
b_jump = b[-1]
q_small = float(solve(t, U, 0.1 * b_jump)[1])

# ---- size of effects left out or absorbed in U ----
eV, nm = const.e, 1e-9
T = 300.
kT = const.k * T / eV
boltz = np.exp(-(W - W.min()) / kT)
flat_fraction = boltz[np.abs(grid) < x_top].sum() / boltz.sum()

mass_u = 28.1                               # silicon atom, input
mu = mass_u * const.atomic_mass / 2         # relative motion of two atoms


def quantum(x):
    h = 1e-4
    k = (landscape(x + h) - 2 * landscape(x) + landscape(x - h)) / h ** 2
    return const.hbar * np.sqrt(k * eV / nm ** 2 / mu) / eV


hw_flat, hw_well = quantum(0.), quantum(x_well)
excess = W - (W_well + hw_well / 2)
inside = (np.abs(grid) < x_well) & (excess > 0)
action = (np.sqrt(2 * mu * excess[inside] * eV).sum()
          * (grid[1] - grid[0]) * nm / const.hbar)
splitting = hw_well / np.pi * np.exp(-action)

d, a, eps = 0.23, 0.38, 6.4                 # rough geometry and screening
t_x = t / (1 + (grid / d) ** 2)             # hopping weakened by buckling
W_t = solve(t_x, U, lam * grid)[0] - E_flat + K * grid ** 2 / 2
i_t = np.argmin(W_t)
coulomb = eV / (4 * np.pi * const.epsilon_0) / nm / eps
V_inter = coulomb / d
row = 2 * (q_well / 2) ** 2 * coulomb * (1 / np.hypot(a, d) - 1 / a)

# ---- output ----
print(f"boundary U/t (quartic term zero) = {U_tri:.4f}")
print("thresholds from diagonalization, units lam^2/t:")
for u, soft, true in table:
    print(f" U/t={u:4.1f} local={soft:.4f} true={true:.4f}")
print(f"U/t=200: local*U^3/(32 lam^2 t^2) = {soft_limit:.4f}")
print(f"U/t=200: true*U/(2 lam^2) = {jump_limit:.4f}")
print(f"t = {t} eV, U = {U} eV, U/t = {U/t:.2f}")
print(f"lam = {lam} eV/nm, K = {K} eV/nm^2")
print(f"R = {R:.4f} eV, e0 = {e0:.4f} eV, e1 = {e1:.4f} eV")
print(f"ionic weight w = {weight:.4f} (U=0: {0.5:.1f})")
print(f"excitation energy = {gap:.4f} eV (U=0: {2*t:.1f} eV)")
print(f"threshold at U=0 = {K_free:.1f} eV/nm^2")
print(f"Ks (local) = {Ks:.1f} eV/nm^2")
print(f"Kb (true) = {Kb:.1f} eV/nm^2")
print(f"Ku (buckled minimum ends) = {Ku:.1f} eV/nm^2")
print(f"K = {K*eV/nm**2:.1f} N/m, Kb = {Kb*eV/nm**2:.1f} N/m")
print(f"stationary e: {roots[0]:.4f} and {roots[1]:.4f} eV")
print(f"barrier at x = {x_top:.4f} nm, height {1e3*W_top:.2f} meV")
print(f"buckled minimum x = {x_well:.4f} nm")
print(f"buckled minus flat energy = {1e3*W_well:.1f} meV")
print(f"electronic gain = {gain_el:.4f} eV")
print(f"elastic cost = {K*x_well**2/2:.4f} eV")
print(f"bias lam*x at minimum = {b_jump:.4f} eV")
print(f"charge difference n1-n2 at minimum = {q_well:.3f}")
print(f"charge difference at a tenth of that bias = {q_small:.3f}")
print(f"T = {T:.0f} K, kT = {1e3*kT:.1f} meV")
print(f"thermal share of flat region = {flat_fraction:.3f}")
print(f"singlet-triplet gap, flat = {e0:.3f} eV")
print(f"Si mass input = {mass_u} u")
print(f"zero-point energy, flat = {500*hw_flat:.1f} meV")
print(f"zero-point energy, buckled = {500*hw_well:.1f} meV")
print(f"tunnelling exponent = {action:.1f}")
print(f"tunnelling splitting, rough = {splitting:.0e} eV")
print(f"rough inputs: d={d} nm, row spacing={a} nm, eps={eps}")
print(f"with weakened t: lowest energy at x = {abs(grid[i_t]):.4f} nm")
print(f"with weakened t: energy minus flat = {1e3*W_t[i_t]:.1f} meV")
print(f"intersite repulsion V (U above means U-V), rough = {V_inter:.2f} eV")
print(f"row coupling per dimer (nearest neighbours, fixed charge), rough = {1e3*row:.0f} meV")
print("tests ok")
```

Running it gives:

```
boundary U/t (quartic term zero) = 0.9717
thresholds from diagonalization, units lam^2/t:
 U/t= 0.0 local=2.0000 true=2.0000
 U/t= 0.5 local=1.5466 true=1.5466
 U/t= 1.5 local=0.8993 true=0.9360
 U/t= 2.5 local=0.5210 true=0.6603
 U/t= 5.0 local=0.1537 true=0.3742
 U/t=10.0 local=0.0275 true=0.1962
U/t=200: local*U^3/(32 lam^2 t^2) = 0.9996
U/t=200: true*U/(2 lam^2) = 0.9999
t = 0.4 eV, U = 1.0 eV, U/t = 2.50
lam = 15.0 eV/nm, K = 340.0 eV/nm^2
R = 1.8868 eV, e0 = 0.4434 eV, e1 = 1.4434 eV
ionic weight w = 0.2350 (U=0: 0.5)
excitation energy = 1.4434 eV (U=0: 0.8 eV)
threshold at U=0 = 1125.0 eV/nm^2
Ks (local) = 293.1 eV/nm^2
Kb (true) = 371.4 eV/nm^2
Ku (buckled minimum ends) = 392.6 eV/nm^2
K = 54.5 N/m, Kb = 59.5 N/m
stationary e: 0.5369 and 1.5060 eV
barrier at x = 0.0243 nm, height 6.62 meV
buckled minimum x = 0.0761 nm
buckled minus flat energy = -77.5 meV
electronic gain = 1.0626 eV
elastic cost = 0.9850 eV
bias lam*x at minimum = 1.1418 eV
charge difference n1-n2 at minimum = 1.725
charge difference at a tenth of that bias = 0.151
T = 300 K, kT = 25.9 meV
thermal share of flat region = 0.035
singlet-triplet gap, flat = 0.443 eV
Si mass input = 28.1 u
zero-point energy, flat = 5.9 meV
zero-point energy, buckled = 12.4 meV
tunnelling exponent = 23.5
tunnelling splitting, rough = 5e-13 eV
rough inputs: d=0.23 nm, row spacing=0.38 nm, eps=6.4
with weakened t: lowest energy at x = 0.0746 nm
with weakened t: energy minus flat = -39.4 meV
intersite repulsion V (U above means U-V), rough = 0.98 eV
row coupling per dimer (nearest neighbours, fixed charge), rough = -127 meV
tests ok
```
